# Thermal radiative lifetime of two-dimensional excitons with a light cone: a numerical check

```python
"""Radiative lifetime of a thermal gas of parabolic two-dimensional excitons.

Result under test, with x = Ec/kT, Ec = Q0^2/(2M), Q0 = n E0/c:
  rate/gamma0 = sqrt(x) D(sqrt(x)) + [1 - D(sqrt(x))/sqrt(x)]/2
  lifetime/tau0 = (3/4)/x + 9/20 + (69/700) x + ...   for small x
D: Dawson function; gamma0 = 1/tau0: population decay rate at Q = 0;
E0: exciton energy; n: refractive index; M: exciton mass; Q: in-plane momentum.
Atomic units inside (hbar = e = m_e = 1, Gaussian fields, c = 137.036).
Branch "T": dipole perpendicular to Q; branch "L": dipole along Q.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import dawsn

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
TIME_PS = const.physical_constants["atomic unit of time"][0] * 1e12
LIGHT = const.physical_constants["inverse fine-structure constant"][0]
KB = const.physical_constants["Boltzmann constant in eV/K"][0] / HARTREE
PER_CM2 = 1e14 / BOHR_NM**2      # inverse square bohr to inverse square cm

# Rough typical inputs for a 10 nm GaAs quantum well
energy_ev, index, mass, electron_mass = 1.55, 3.5, 0.25, 0.067
radius_nm, kane_ev, well_nm = 12.0, 25.0, 10.0
density_cm2, binding_mev, dark_split_mev = 1e10, 9.0, 0.1
linewidth_mev, cap_nm, light_mass = 0.3, 100.0, 0.18
light_hole_mev, trap_mev = 10.0, 1.0
T_REF = 20.0

E0 = energy_ev / HARTREE
EPS = index**2
Q0 = index * E0 / LIGHT
EC = Q0**2 / (2 * mass)
radius = radius_nm / BOHR_NM
interband_sq = kane_ev / HARTREE / (2 * E0**2)
p_sq = interband_sq * 2 / (np.pi * radius**2)
gamma0 = 4 * np.pi * E0 * p_sq / (index * LIGHT)
tau0 = TIME_PS / gamma0
WEAK = 1e-9                      # coupling scale for the golden-rule limit


def kz_of(eps, q, w):
    """Normal wave number, outgoing or decaying away from the sheet."""
    arg = eps * w**2 / LIGHT**2 - q**2
    return 1j * np.sqrt(-arg) if arg.real < 0 else np.sqrt(arg)


def surface_h(branch, eps, q, w, side):
    """Component of z x H along the dipole for unit tangential E."""
    kz = side * kz_of(eps, q, w)
    field = [0, 1, 0] if branch == "T" else [1, 0, -q / kz]
    h = LIGHT / w * np.cross(np.array([q, 0, kz]), np.array(field))
    return h[0] if branch == "T" else -h[1]


def detuning(branch, q, strength=WEAK, cap=None):
    """Complex shift of the sheet mode from E0, from Maxwell matching."""
    d = 0j
    for _ in range(12):
        w = E0 + d
        up = surface_h(branch, EPS, q, w, 1)
        down = surface_h(branch, EPS, q, w, -1)
        if cap is not None:      # air begins at distance cap above the sheet
            air = surface_h(branch, 1.0, q, w, 1)
            echo = (up - air) / (up + air)
            echo = echo * np.exp(2j * kz_of(EPS, q, w) * cap)
            up = up * (1 - echo) / (1 + echo)
        source = 4j * np.pi * w / LIGHT * 2 * E0 * p_sq * strength
        d = source / ((up - down) * (2 * E0 + d))
    return d / strength


def closed_rate(x):
    """Thermal rate over gamma0 from the derived formula."""
    z = np.sqrt(x)
    return z * dawsn(z) + 0.5 * (1 - dawsn(z) / z)


# Dipole inputs: envelope normalization and isotropy of the bright pair
norm = quad(lambda r: 4 * r * np.exp(-2 * r), 0, 40)[0]
assert abs(norm - 1) < 1e-9
circular = np.array([[1, 1j], [1, -1j]]) / np.sqrt(2)
assert np.allclose(circular.conj().T @ circular, np.eye(2))

# Branch rates inside the cone and shifts outside, from Maxwell matching
for angle in (0.0, 0.5, 1.2):
    q = Q0 * np.sin(angle)
    rate_t = -2 * detuning("T", q).imag
    rate_l = -2 * detuning("L", q).imag
    assert abs(rate_t * np.cos(angle) / gamma0 - 1) < 1e-6
    assert abs(rate_l / np.cos(angle) / gamma0 - 1) < 1e-6
kappa = np.sqrt(4.0**2 - 1)      # outside the cone, at Q = 4 Q0
assert abs(detuning("L", 4 * Q0) / (gamma0 / 2 * kappa) - 1) < 1e-6
assert abs(detuning("T", 4 * Q0) / (-gamma0 / 2 / kappa) - 1) < 1e-6

# Momentum quadrature over the cone with the Maxwell rates
nodes, node_weights = np.polynomial.legendre.leggauss(80)
theta = (nodes + 1) * np.pi / 4
q_nodes = Q0 * np.sin(theta)
area = node_weights * np.pi / 4 * q_nodes * Q0 * np.cos(theta)


def rates_on_nodes(cap=None):
    return np.array([[-2 * detuning(b, q, cap=cap).imag for q in q_nodes]
                     for b in ("T", "L")])


def populations(temp):
    """Thermal weight of each cone node within one branch."""
    kt = KB * temp
    scale = np.sqrt(mass * kt)
    z = quad(lambda s: s * np.exp(-s * s / 2), 0, 12)[0] * scale**2
    return area * np.exp(-q_nodes**2 / (2 * mass * kt)) / z


node_rates = rates_on_nodes()


def numeric_rate(temp, rates=node_rates):
    return 0.5 * np.sum(rates * populations(temp))


temps = [5.0, 10.0, 20.0, 30.0, 40.0]
for temp in [0.3, 1.0] + temps:
    ratio = numeric_rate(temp) / gamma0 / closed_rate(EC / (KB * temp))
    assert abs(ratio - 1) < 1e-5
assert abs(numeric_rate(0.05) / gamma0 - 1) < 1e-3      # cold limit


# Linear law, its offset and next term from direct integration
def direct_rate(x):
    return quad(lambda c: x * (1 + c * c) * np.exp(-x * (1 - c * c)),
                0, 1, epsabs=1e-14, epsrel=1e-13)[0]


x_small = 0.02
residual = 1 / direct_rate(x_small) - 0.75 / x_small - 9 / 20
assert abs(residual / x_small / (69 / 700) - 1) < 0.02


def exponent(temp):
    """d ln(lifetime) / d ln(T) from the numerical averages."""
    up, down = numeric_rate(temp * 1.01), numeric_rate(temp / 1.01)
    return -np.log(up / down) / (2 * np.log(1.01))


assert exponent(1.0) < exponent(20.0) < exponent(40.0) < 1
assert exponent(40.0) > 0.97

# State counting on an explicit momentum lattice at 10 K
step = Q0 / 40
axis = np.arange(-640, 641) * step
q_sq = axis[:, None]**2 + axis[None, :]**2
boltz = np.exp(-q_sq / (2 * mass * KB * 10.0))
states = boltz.sum() * step**2 / (4 * np.pi**2)
assert abs(states / (mass * KB * 10.0 / (2 * np.pi)) - 1) < 1e-6
lattice_cone = boltz[q_sq < Q0**2].sum() / boltz.sum()
assert abs(lattice_cone / (1 - np.exp(-EC / (KB * 10.0))) - 1) < 0.01


def slowest_rate(temp, scattering, dark_factor=1.0):
    """Long-time decay when scattering refills the thermal distribution."""
    pop = np.tile(populations(temp), 2) / (2 * dark_factor)
    pop = np.append(pop, 1 - pop.sum())
    loss = np.append(node_rates.ravel(), 0.0)
    root = np.sqrt(pop)
    matrix = np.diag(loss + scattering) - scattering * np.outer(root, root)
    return np.linalg.eigvalsh(matrix)[0]


kt = KB * T_REF
dark_factor = 1 + np.exp(dark_split_mev / 1000 / HARTREE / kt)
fast = 1e4 * gamma0
assert abs(slowest_rate(T_REF, fast) / numeric_rate(T_REF) - 1) < 2e-3
dark_test = slowest_rate(T_REF, fast, dark_factor) * dark_factor
assert abs(dark_test / numeric_rate(T_REF) - 1) < 2e-3
real_scattering = linewidth_mev / 1000 / HARTREE
slow_factor = numeric_rate(T_REF) / slowest_rate(T_REF, real_scattering)
assert slow_factor > 1

# Ionisation: Boltzmann mass action, checked with quantum statistics
# Four exciton states are counted: the bright pair and the dark pair
density = density_cm2 / PER_CM2
hole_mass = mass - electron_mass
binding = binding_mev / 1000 / HARTREE


def ionised(temp):
    t = KB * temp
    action = electron_mass * hole_mass / mass * t / (2 * np.pi)
    action *= np.exp(-binding / t)
    free = (-action + np.sqrt(action**2 + 4 * action * density)) / 2
    return free / density


def excess_density(free):
    """Bose excitons plus Fermi carriers minus the total density."""
    n_e, n_h, n_x = (m * kt / (2 * np.pi)
                     for m in (electron_mass, hole_mass, mass))
    fug_e, fug_h = np.expm1(free / (2 * n_e)), np.expm1(free / (2 * n_h))
    fug_x = fug_e * fug_h * np.exp(binding / kt)
    if fug_x >= 1:
        return density
    return free - 4 * n_x * np.log1p(-fug_x) - density


quantum_free = brentq(excess_density, 1e-6 * density, density) / density
assert abs(quantum_free - ionised(T_REF)) < 0.02
filling = density / (4 * mass * kt / (2 * np.pi))
bose_gain = np.expm1(filling) / filling

# Longitudinal exchange shift acting on the thermal population
# Sheet of zero width; the downward shift of the T branch is left out
x_ref = EC / kt
outside = quad(lambda s: 2 * x_ref * s * np.exp(
    -x_ref * (s * s + 1) - gamma0 / (2 * kt) * s), 0, 60)[0]
exchange_factor = 0.5 * (1 + (1 - np.exp(-x_ref)) + outside)

# Nearby surface, checked at normal incidence by the reflected field
# The thermal average is coarse near the critical angle: good to about 0.5 %
cap = cap_nm / BOHR_NM
reflected = (index - 1) / (index + 1) * np.cos(2 * Q0 * cap)
normal_rate = -2 * detuning("T", 0.0, cap=cap).imag / gamma0
assert abs(normal_rate - 1 - reflected) < 1e-6
surface_factor = numeric_rate(T_REF) / numeric_rate(
    T_REF, rates_on_nodes(cap))

# Edge zone where the golden rule fails at the true coupling
edge = (gamma0 / E0)**(1 / 3)
cos_test = 3 * edge
full = -2 * detuning("T", Q0 * np.sqrt(1 - cos_test**2), 1.0).imag
assert abs(full * cos_test / gamma0 - 1) < 0.01
edge_share = 0.75 * edge

# Finite well width for emission along the normal
width = well_nm / BOHR_NM
form = quad(lambda s: 2 * np.cos(np.pi * s)**2 * np.cos(Q0 * width * s),
            -0.5, 0.5)[0]
x_five = brentq(lambda x: 0.75 / x * closed_rate(x) - 0.95, 1e-3, 1)


def lifetime(temp, m=mass):
    return tau0 / closed_rate(Q0**2 / (2 * m * KB * temp))


print("GaAs quantum well, rough typical inputs")
print(f"exciton energy E0             {energy_ev:.2f} eV")
print(f"refractive index n            {index:.1f}")
print(f"exciton mass M                {mass:.2f} electron masses")
print(f"electron mass                 {electron_mass:.3f} electron masses")
print(f"exciton radius a              {radius_nm:.1f} nm")
print(f"Kane energy EP                {kane_ev:.1f} eV")
print(f"well width                    {well_nm:.1f} nm")
print("Intermediate values")
print(f"interband dipole length       {np.sqrt(interband_sq)*BOHR_NM:.4f} nm")
print(f"p squared (atomic units)      {p_sq:.6f}")
print(f"cone edge Q0                  {Q0/BOHR_NM:.5f} 1/nm")
print(f"cone-edge kinetic energy Ec   {EC*HARTREE*1e6:.2f} micro-eV")
print(f"crossover temperature Ec/k    {EC/KB:.3f} K")
print(f"hbar gamma0                   {gamma0*HARTREE*1e6:.2f} micro-eV")
print(f"lifetime at Q=0, tau0         {tau0:.3f} ps")
print(f"slope of linear law           {0.75*tau0*KB/EC:.3f} ps/K")
print(f"constant offset 9 tau0/20     {0.45*tau0:.3f} ps")
print(f"proportional law within 5% above {EC/KB/x_five:.2f} K")
print(f"local exponent at 1 K         {exponent(1.0):.3f}")
print(f"local exponent at 20 K        {exponent(20.0):.3f}")
print("T(K) cone(%) exact(ps) proportional(ps) with offset(ps) ionised(%)")
for temp in temps:
    x = EC / (KB * temp)
    line = 0.75 * tau0 / x
    print(f"{temp:4.0f} {100*(1-np.exp(-x)):7.3f} {lifetime(temp):9.2f} "
          f"{line:12.2f} {line+0.45*tau0:14.2f} {100*ionised(temp):11.2f}")
print(f"Neglected effects at {T_REF:.0f} K (factors multiply the lifetime)")
print(f"thermal energy kT             {kt*HARTREE*1000:.3f} meV")
print(f"dark pair lower by            {dark_split_mev:.2f} meV")
print(f"dark-pair factor              {dark_factor:.3f}")
print(f"lifetime with dark pair       {lifetime(T_REF)*dark_factor:.1f} ps")
print(f"exciton density               {density_cm2:.1e} 1/cm2")
print(f"binding energy                {binding_mev:.1f} meV")
print(f"ionisation factor (with dark) {1/(1-ionised(T_REF)):.3f}")
print(f"Bose gain of cone occupation  {bose_gain:.4f}")
print(f"homogeneous linewidth         {linewidth_mev:.2f} meV")
print(f"linewidth over kT             {real_scattering/kt:.3f}")
print(f"finite-scattering factor      {slow_factor:.3f}")
print(f"L-shift factor, thin sheet    {exchange_factor:.3f}")
print(f"surface distance              {cap_nm:.0f} nm")
print(f"surface factor, coarse rule   {surface_factor:.3f}")
print(f"lifetime if M = {light_mass:.2f}          "
      f"{lifetime(T_REF, light_mass):.1f} ps")
print(f"light-hole level above by     {light_hole_mev:.1f} meV")
print(f"light-hole Boltzmann factor   "
      f"{np.exp(-light_hole_mev/1000/HARTREE/kt):.4f}")
print(f"rate loss from well width     {100*(1-form**2):.3f} %")
print(f"cone-edge emission, high T    {100*edge_share:.2f} %")
print(f"trap depth {trap_mev:.1f} meV equals kT at "
      f"{trap_mev/1000/HARTREE/KB:.1f} K")
print("done: every assertion held")
```

It prints:

```
GaAs quantum well, rough typical inputs
exciton energy E0             1.55 eV
refractive index n            3.5
exciton mass M                0.25 electron masses
electron mass                 0.067 electron masses
exciton radius a              12.0 nm
Kane energy EP                25.0 eV
well width                    10.0 nm
Intermediate values
interband dipole length       0.6297 nm
p squared (atomic units)      0.001753
cone edge Q0                  0.02749 1/nm
cone-edge kinetic energy Ec   115.19 micro-eV
crossover temperature Ec/k    1.337 K
hbar gamma0                   71.18 micro-eV
lifetime at Q=0, tau0         9.247 ps
slope of linear law           5.188 ps/K
constant offset 9 tau0/20     4.161 ps
proportional law within 5% above 15.53 K
local exponent at 1 K         0.377
local exponent at 20 K        0.960
T(K) cone(%) exact(ps) proportional(ps) with offset(ps) ionised(%)
   5  23.459     30.35        25.94          30.10        0.00
  10  12.512     56.17        51.88          56.05        0.51
  20   6.465    107.99       103.77         107.93        9.30
  30   4.358    159.85       155.65         159.81       24.76
  40   3.287    211.73       207.54         211.70       39.59
Neglected effects at 20 K (factors multiply the lifetime)
thermal energy kT             1.723 meV
dark pair lower by            0.10 meV
dark-pair factor              2.060
lifetime with dark pair       222.4 ps
exciton density               1.0e+10 1/cm2
binding energy                9.0 meV
ionisation factor (with dark) 1.102
Bose gain of cone occupation  1.0140
homogeneous linewidth         0.30 meV
linewidth over kT             0.174
finite-scattering factor      1.474
L-shift factor, thin sheet    0.968
surface distance              100 nm
surface factor, coarse rule   1.085
lifetime if M = 0.18          79.0 ps
light-hole level above by     10.0 meV
light-hole Boltzmann factor   0.0030
rate loss from well width     0.247 %
cone-edge emission, high T    2.69 %
trap depth 1.0 meV equals kT at 11.6 K
done: every assertion held
```
